# Why the Asymmetric-Top Partition Function Fails Near Linearity, and the Cure: a program that tests the result

```python
"""Bent-to-linear limit of the rotational partition function.
Result under test: q = (kT/(sigma*B)) * Z, Z = sum_{K,v} exp(-E_vK/kT), stays
finite when a bent X-M-X molecule becomes linear, while the classical rigid-top
factor sqrt(pi)*(kT)^1.5/(sigma*sqrt(A*B*C)) tends to zero.
s: distance of M from the X-X line; mu: its reduced mass; K: axial quantum number;
V(s) = lam*(s^2-s_e^2)^2, s_e: equilibrium value; A = hbar^2/(2*mu*s_e^2).
Energies in meV, lengths in nm, masses in u, temperatures in K."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

MASS_X, MASS_M, BOND, LAM, T_HOT, SIGMA = 20.0, 40.0, 0.20, 4.0e6, 1000.0, 2
K_B = const.k / const.e * 1e3
HBAR2_U = const.hbar**2 / const.atomic_mass / const.e * 1e3 * 1e18
MU = 2 * MASS_X * MASS_M / (2 * MASS_X + MASS_M)
H2 = HBAR2_U / MU                              # hbar^2/mu in meV nm^2
B_ROT = HBAR2_U / (2 * 2 * MASS_X * BOND**2)
KMAX = 130
WEIGHT = np.where(np.arange(KMAX + 1) == 0, 1.0, 2.0)
kt_hot = K_B * T_HOT


def levels(c0, c2, c4, quantum=25.0, size=110):
    """Levels of c0+c2*s^2+c4*s^4 in the plane, one row for each |K|."""
    rows = []
    n = np.arange(size + 1)
    length2 = H2 / quantum
    for k in range(KMAX + 1):
        d = 2.0 * n + k + 1
        off = -np.sqrt((n[:-1] + 1.0) * (n[:-1] + k + 1.0))
        x = np.diag(d) + np.diag(off, 1) + np.diag(off, -1)
        x2 = (x @ x)[:size, :size]
        x = x[:size, :size]
        h = quantum * (np.diag(d[:size]) - x / 2) + c0 * np.eye(size)
        h += c2 * length2 * x + c4 * length2**2 * x2
        rows.append(np.linalg.eigvalsh(h))
    return np.array(rows)


def well_levels(s_e, **kw):
    return levels(LAM * s_e**4, -2 * LAM * s_e**2, LAM, **kw)


def z_sum(e, kt, zero=0.0):
    return float(np.sum(WEIGHT[:, None] * np.exp(-(e - zero) / kt)))


def full_sum(e, kt, zero=0.0):
    """Explicit sum over J, K and v, without symmetry number."""
    total = 0.0
    for k in range(KMAX + 1):
        j = np.arange(k, 1200)
        rot = np.sum((2*j + 1) * np.exp(-B_ROT * (j*(j + 1.0) - k*k) / kt))
        total += WEIGHT[k] * rot * np.sum(np.exp(-(e[k] - zero) / kt))
    return float(total)


def z_classical(s_e, kt):
    f = lambda s: s * np.exp(-LAM * (s*s - s_e*s_e)**2 / kt)
    return kt / H2 * quad(f, 0, 0.25, points=[max(s_e, 0.02)],
                          epsabs=1e-13, limit=200)[0]


def oscillator(w, kt):
    return 1 / (2 * np.sinh(w / (2 * kt)))


def axial_constant(s_e):
    return H2 / (2 * s_e**2)


def harmonic_quantum(s_e):
    return np.sqrt(8 * LAM * s_e**2 * H2)


def rigid_k_sum(a, kt):
    k = np.arange(1, 2000)
    return 1 + 2 * np.sum(np.exp(-a * k**2 / kt))


def rigid_top_sum(a, b, c, kt, jmax=50):
    """Partition sum from diagonalised rigid asymmetric-top matrices."""
    total = 0.0
    for j in range(jmax + 1):
        k = np.arange(-j, j + 1.0)
        jj = j * (j + 1.0)
        h = np.diag((b + c) / 2 * (jj - k*k) + a * k*k)
        if j > 0:
            q = k[:-2]
            o = (b - c)/4 * np.sqrt((jj - q*(q+1)) * (jj - (q+1)*(q+2)))
            h += np.diag(o, 2) + np.diag(o, -2)
        total += (2*j + 1) * np.sum(np.exp(-np.linalg.eigvalsh(h) / kt))
    return total


# Rigid planar tops: the classical formula holds for moderate A. For A >> kT the
# quantum sum stays at kT/B while the classical value falls as sqrt(pi*kT/A).
top_kt, top_b = 60.0, 1.0
top_rows = []
for a in (3.0, 3.0e3, 3.0e5):
    c = a * top_b / (a + top_b)
    classical = np.sqrt(np.pi) * top_kt**1.5 / np.sqrt(a * top_b * c)
    top_rows.append((a, classical, rigid_top_sum(a, top_b, c, top_kt)))
assert abs(top_rows[0][1] / top_rows[0][2] - 1) < 0.01
for a, classical, quantum_sum in top_rows[1:]:
    # 1 % allows for the discrete-J correction B/(3kT) = 0.6 %
    assert abs(quantum_sum / (top_kt / top_b) - 1) < 0.01
    assert abs(classical / quantum_sum / np.sqrt(np.pi * top_kt / a) - 1) < 0.01

# Harmonic linear molecule: the K ladder supplies two full oscillators.
w_test = 18.0
e_harm = levels(0.0, w_test**2 / (2 * H2), 0.0)
assert abs(z_sum(e_harm, kt_hot) / oscillator(w_test, kt_hot)**2 - 1) < 1e-5

# Cartesian grid in the plane, with no use of K, against the K-resolved levels.
step, half = 0.005, 22
grid = step * np.arange(-half, half + 1)
diff = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2 / 3, 2.0 * (1 - 2*(np.abs(diff) % 2)) / safe**2)
kin = kin * H2 / (2 * step**2)
eye = np.eye(grid.size)
r2 = np.add.outer(grid**2, grid**2).ravel()
h_plane = np.kron(kin, eye) + np.kron(eye, kin) + np.diag(LAM*(r2 - 0.03**2)**2)
e_plane = np.linalg.eigvalsh(h_plane)
kt_grid = K_B * 200.0
e_03 = well_levels(0.03)
z_plane = np.sum(np.exp(-e_plane / kt_grid))
assert abs(z_plane / z_sum(e_03, kt_grid) - 1) < 1e-3

# Deep bent well: separated rotation and bend are recovered.
e_deep = well_levels(0.10)
a_deep = axial_constant(0.10)
z_deep = z_sum(e_deep, kt_grid)
sep_deep = np.sqrt(np.pi*kt_grid/a_deep) * oscillator(harmonic_quantum(0.10), kt_grid)
assert abs(sep_deep / z_deep - 1) < 0.03
assert abs((e_deep[1, 0] - e_deep[0, 0]) / a_deep - 1) < 0.05

# Approach to linearity.
e_lin = well_levels(0.0)
assert abs(z_sum(well_levels(0.0, quantum=33.0, size=130), kt_hot)
           / z_sum(e_lin, kt_hot) - 1) < 1e-6
gap_lin = e_lin[1, 0] - e_lin[0, 0]
q_held = oscillator(gap_lin, kt_hot)
rows = []
for s_e in (0.05, 0.03, 0.01, 0.003, 0.001, 0.0002):
    e = well_levels(s_e)
    a, w, vb = axial_constant(s_e), harmonic_quantum(s_e), LAM * s_e**4
    f_cl, f_qu = np.sqrt(np.pi * kt_hot / a), rigid_k_sum(a, kt_hot)
    q_w, zq, zc = oscillator(w, kt_hot), z_sum(e, kt_hot), z_classical(s_e, kt_hot)
    closed = kt_hot/(4*H2)*np.sqrt(np.pi*kt_hot/LAM)*(1 + erf(np.sqrt(vb/kt_hot)))
    excess = 2 / (1 + erf(np.sqrt(vb / kt_hot)))
    assert abs(zc / closed - 1) < 1e-6
    assert abs(zq / zc - 1) < 0.005
    assert abs(f_cl * q_w / zq / excess - 1) < 0.01
    rows.append(dict(s=s_e, ang=180 - 2*np.degrees(np.arcsin(s_e/BOND)), vb=vb,
                     a=a, w=w, gap=e[1, 0]-e[0, 0], fc=f_cl, fq=f_qu,
                     held=f_cl*q_held, sc=f_cl*q_w, sq=f_qu*q_w, zq=zq, zc=zc,
                     excess=excess, e=e))
near, work = rows[4], rows[2]
assert abs(near["gap"] / gap_lin - 1) < 0.01
assert abs(rows[5]["zq"] / z_sum(e_lin, kt_hot) - 1) < 1e-3
assert rows[5]["held"] < 0.05 * rows[5]["zq"]
assert rows[5]["sq"] > 4 * near["sq"]          # frozen K sum times soft bend diverges

# End-over-end rotation: explicit J sum against kT/B, hot and cold.
q_full = full_sum(work["e"], kt_hot)
j_error = q_full / (kt_hot / B_ROT * work["zq"]) - 1
assert abs(j_error) < 1e-3
kt_cold = K_B * 5.0
q_cold = full_sum(e_lin, kt_cold, e_lin[0, 0])
assert abs(q_cold / (kt_cold / B_ROT) - 1) < 0.02


# Exact rigid-bond geometry from atomic positions in the centre-of-mass frame.
# The resulting shift in q holds for strictly rigid bonds only: for stiff flexible
# bonds with angle-independent force constants the stretching factors cancel it.
def atoms(s):
    x = np.sqrt(BOND**2 - s*s)
    tot = 2 * MASS_X + MASS_M
    return np.array([[-x, -s*MASS_M/tot], [x, -s*MASS_M/tot], [0, 2*s*MASS_X/tot]])


masses = np.array([MASS_X, MASS_X, MASS_M])


def measure_ratio(s):
    p, d = atoms(s), (atoms(s + 1e-6) - atoms(s - 1e-6)) / 2e-6
    i_a, i_b = masses @ p[:, 1]**2, masses @ p[:, 0]**2
    assert abs(i_a / (MU * s*s) - 1) < 1e-9
    assert abs(masses @ (p[:, 0]*d[:, 1] - p[:, 1]*d[:, 0])) < 1e-6
    metric = masses @ np.sum(d*d, axis=1)
    return np.sqrt(metric*i_a*i_b*(i_a + i_b)) / (MU * s * 2*MASS_X*BOND**2)


assert abs(measure_ratio(0.001) - 1) < 1e-4
s_grid = np.linspace(1e-4, 0.16, 1600)
boltz = s_grid * np.exp(-LAM * (s_grid**2 - work["s"]**2)**2 / kt_hot)
geom = np.array([measure_ratio(s) for s in s_grid])
geom_shift = np.sum(boltz * geom) / np.sum(boltz) - 1
s_ref, frac = 0.07, 0.10
sextic = frac * LAM * s_grid**6 / s_ref**2
sextic_shift = np.sum(boltz * np.exp(-sextic / kt_hot)) / np.sum(boltz) - 1
rms_s = np.sqrt(np.sum(boltz * s_grid**2) / np.sum(boltz))

print(f"masses X, M, mu: {MASS_X:.0f}, {MASS_M:.0f}, {MU:.1f} u; bond {BOND:.2f} nm")
print(f"quartic constant {LAM:.1e} meV/nm^4; T {T_HOT:.0f} K; kT {kt_hot:.2f} meV")
print(f"B {B_ROT:.5f} meV; kT/(sigma B) {kt_hot/(SIGMA*B_ROT):.1f}; sigma {SIGMA}")
print(f"Rigid planar tops, B = {top_b:.0f}, kT = {top_kt:.0f} (same energy unit):")
for a, cl, qu in top_rows:
    print(f"  A {a:.0f}: classical {cl:.2f}, quantum sum {qu:.2f}")
print("Geometry and energies (s_e nm, angle deg, rest meV):")
print("  s_e     angle   barrier    A          harm.quantum  E(K=1)-E(K=0)")
for r in rows:
    print(f"  {r['s']:.4f}  {r['ang']:.2f}  {r['vb']:.2e}  {r['a']:.4g}"
          f"  {r['w']:.4f}  {r['gap']:.4f}")
print(f"Linear quartic: ground {e_lin[0,0]:.3f} meV, K=0 to 1 gap {gap_lin:.3f} meV")
print("  lowest levels above ground, K=1,2,3: "
      + ", ".join(f"{e_lin[k,0]-e_lin[0,0]:.3f}" for k in (1, 2, 3)) + " meV")
print("Frozen axial factors at 1000 K (no unit): s_e nm, classical, quantum")
for r in rows:
    print(f"  {r['s']:.4f}  {r['fc']:.4f}  {r['fq']:.4f}")
print(f"Bend factor with quantum held at linear gap: {q_held:.3f}")
print("Axial-bend factors at 1000 K (no unit):")
print("  P1 classical K x held bend; P2 classical K x harmonic bend;")
print("  P3 frozen quantum K x harmonic bend; Z coupled quantum; Zc classical")
print("  s_e nm  P1      P2      P3       Z       Zc      2/(1+erf)")
for r in rows:
    print(f"  {r['s']:.4f}  {r['held']:.3f}  {r['sc']:.2f}  {r['sq']:.2f}"
          f"  {r['zq']:.3f}  {r['zc']:.3f}  {r['excess']:.4f}")
print("Linear case: T K, Z from ground, Z from minimum, Zc from minimum")
for t in (10, 30, 100, 300, 1000):
    kt = K_B * t
    print(f"  {t}  {z_sum(e_lin, kt, e_lin[0,0]):.4f}  {z_sum(e_lin, kt):.4f}"
          f"  {z_classical(0.0, kt):.4f}")
print(f"Linear, 5 K, from ground: full sum {q_cold:.2f}, kT/B {kt_cold/B_ROT:.2f}")
print(f"Deep well s_e 0.10 nm, 200 K: separated {sep_deep:.2f}, coupled {z_deep:.2f}")
print(f"Plane grid, s_e 0.03 nm, 200 K: {z_plane:.5f}; K sum {z_sum(e_03, kt_grid):.5f}")
print(f"Full q at s_e 0.01 nm, 1000 K, with sigma: {q_full/SIGMA:.4e}")
lost = near["zq"] / near["held"]
print(f"s_e 0.001 nm: Z/P1 {lost:.2f} (vapour-pressure factor)")
print(f"  free-energy error of P1 {kt_hot*np.log(lost):.1f} meV")
print(f"  free-energy error of P2 {-kt_hot*np.log(near['sc']/near['zq']):.1f} meV")
print(f"Neglected, s_e 0.01 nm, 1000 K: rms s {rms_s:.4f} nm")
print(f"  exact geometry, strictly rigid bonds only: {100*geom_shift:+.2f} % in q")
print(f"  sextic term, {100*frac:.0f} % of quartic at {s_ref:.2f} nm:"
      f" {100*sextic_shift:+.2f} % in q")
print(f"  discreteness of J {100*j_error:+.4f} % in q")
print("verified")
```

Printed output:

```
masses X, M, mu: 20, 40, 20.0 u; bond 0.20 nm
quartic constant 4.0e+06 meV/nm^4; T 1000 K; kT 86.17 meV
B 0.01306 meV; kT/(sigma B) 3298.4; sigma 2
Rigid planar tops, B = 1, kT = 60 (same energy unit):
  A 3: classical 549.17, quantum sum 551.47
  A 3000: classical 15.04, quantum sum 60.34
  A 300000: classical 1.50, quantum sum 60.33
Geometry and energies (s_e nm, angle deg, rest meV):
  s_e     angle   barrier    A          harm.quantum  E(K=1)-E(K=0)
  0.0500  151.04  2.50e+01  0.418  12.9308  0.5460
  0.0300  162.75  3.24e+00  1.161  7.7585  2.6969
  0.0100  174.27  4.00e-02  10.45  2.5862  4.7399
  0.0030  178.28  3.24e-04  116.1  0.7758  4.9630
  0.0010  179.43  4.00e-06  1045  0.2586  4.9825
  0.0002  179.89  6.40e-09  2.613e+04  0.0517  4.9848
Linear quartic: ground 3.833 meV, K=0 to 1 gap 4.985 meV
  lowest levels above ground, K=1,2,3: 4.985, 10.762, 17.162 meV
Frozen axial factors at 1000 K (no unit): s_e nm, classical, quantum
  0.0500  25.4487  25.4487
  0.0300  15.2692  15.2692
  0.0100  5.0897  5.0897
  0.0030  1.5269  1.5289
  0.0010  0.5090  1.0000
  0.0002  0.1018  1.0000
Bend factor with quantum held at linear gap: 17.284
Axial-bend factors at 1000 K (no unit):
  P1 classical K x held bend; P2 classical K x harmonic bend;
  P3 frozen quantum K x harmonic bend; Z coupled quantum; Zc classical
  s_e nm  P1      P2      P3       Z       Zc      2/(1+erf)
  0.0500  439.867  169.44  169.44  131.508  131.756  1.2872
  0.0300  263.920  169.54  169.54  102.926  103.121  1.6446
  0.0100  87.973  169.59  169.59  86.689  86.858  1.9525
  0.0030  26.392  169.59  169.82  84.816  84.983  1.9956
  0.0010  8.797  169.59  333.21  84.651  84.818  1.9995
  0.0002  1.759  169.59  1666.04  84.632  84.798  2.0000
Linear case: T K, Z from ground, Z from minimum, Zc from minimum
  10  1.0062  0.0118  0.0848
  30  1.3369  0.3035  0.4406
  100  3.9328  2.5207  2.6815
  300  15.9686  13.7681  13.9336
  1000  88.4802  84.6307  84.7972
Linear, 5 K, from ground: full sum 33.32, kT/B 32.98
Deep well s_e 0.10 nm, 200 K: separated 13.83, coupled 13.84
Plane grid, s_e 0.03 nm, 200 K: 10.84724; K sum 10.84724
Full q at s_e 0.01 nm, 1000 K, with sigma: 2.8595e+05
s_e 0.001 nm: Z/P1 9.62 (vapour-pressure factor)
  free-energy error of P1 195.1 meV
  free-energy error of P2 -59.9 meV
Neglected, s_e 0.01 nm, 1000 K: rms s 0.0515 nm
  exact geometry, strictly rigid bonds only: +1.47 % in q
  sextic term, 10 % of quartic at 0.07 nm: -4.80 % in q
  discreteness of J +0.0050 % in q
verified
```
